Thin-slab boundary condition for a grain boundary
A guided derivation for gold diffusing along a copper grain boundary

1. Premises and conventions

A flat grain boundary between two copper grains is modelled as a slab of width δ. The coordinate y runs across the slab, which fills −δ/2 < y < δ/2. The coordinate z runs along the slab, downward from the surface z = 0. Nothing varies in the third direction. Gold is the solute.

The premises are these.

(a) In the grains the gold concentration c(y, z, t), in atoms per volume, obeys Fick's second law with a constant diffusivity D:
∂c/∂t = D (∂²c/∂y² + ∂²c/∂z²).   (1)

(b) In the slab the concentration c_b(y, z, t) obeys the same law with a constant diffusivity D_b > D:
∂c_b/∂t = D_b (∂²c_b/∂y² + ∂²c_b/∂z²).   (2)

(c) The two grains are mirror images, so c and c_b are even in y.

(d) No gold is created or stored at the faces y = ±δ/2, so the flux normal to each face is continuous.

(e) Local equilibrium holds at the faces: c_b = s c there, with a constant segregation factor s. A value s > 1 means that gold is enriched in the boundary.

(f) The slab is thin: at each z and t, the mean of c_b across the slab may be replaced by its value at the face. Section 6 derives what this requires for one family of solutions.

Derivatives of c at y = δ/2 are taken from the grain side. The flux in the +y direction is −D ∂c/∂y. A negative ∂c/∂y at y = δ/2 therefore means that gold leaks from the slab into the grain.

2. The balance over the slab width

Define the mean slab concentration
m(z, t) = (1/δ) ∫ c_b dy, taken from y = −δ/2 to y = δ/2.

Pause and predict: if equation (2) is integrated across the slab, which term turns into an exchange with the grains, and what numerical factor will it carry?

The integral of ∂²c_b/∂y² is the difference of the slopes at the two faces. The time derivative and the z derivatives pass through the integral because the limits are fixed. Hence
δ ∂m/∂t = δ D_b ∂²m/∂z² + D_b [∂c_b/∂y at δ/2 − ∂c_b/∂y at −δ/2].

Because c_b is even in y, its slope is odd, and the bracket equals twice the slope at δ/2. Flux continuity at that face reads D_b ∂c_b/∂y = D ∂c/∂y. The bracket term is therefore 2D ∂c/∂y, and division by δ gives
∂m/∂t = D_b ∂²m/∂z² + (2D/δ) ∂c/∂y at y = δ/2.   (3)

The factor 2 counts the two faces. The sign agrees with the convention: when gold leaks out, ∂c/∂y is negative and the last term lowers m. Premises (e) and (f) have not been used so far.

3. Closing the balance with local equilibrium

Equation (3) contains two unknowns, m in the slab and c in the grain.

Pause and predict: after m is expressed through c, on which term will s remain?

By premise (f), m equals c_b at the face, and by premise (e) that value is s c. Thus m(z, t) = s c(δ/2, z, t). This holds at each z and t, and s is constant, so
∂m/∂t = s ∂c/∂t and ∂²m/∂z² = s ∂²c/∂z².

Insert both into (3) and divide by s:
∂c/∂t = D_b ∂²c/∂z² + (2D/(sδ)) ∂c/∂y at y = δ/2.   (4)

This is the thin-slab boundary condition. The factor s has moved to the exchange term, in the denominator. For a given grain concentration, an enriched slab holds more gold, so a given leak changes its concentration by a smaller fraction.

Equation (4) refers to the grain concentration alone. The slab has been replaced by a condition on the edge of the grain.

4. Whipple's form

Condition (4) contains a second derivative along the boundary. It can be exchanged for derivatives across the boundary and in time.

Pause and predict: which equation supplies ∂²c/∂z² at the edge of the grain?

Let the grain solution be smooth enough for (1) to hold up to the edge. Then, at y = δ/2,
∂²c/∂z² = (1/D) ∂c/∂t − ∂²c/∂y².

Substitution into (4) gives
∂c/∂t = (D_b/D) ∂c/∂t − D_b ∂²c/∂y² + (2D/(sδ)) ∂c/∂y.

Move the terms with y derivatives to the left and collect the time derivatives on the right:
D_b ∂²c/∂y² − (2D/(sδ)) ∂c/∂y = (D_b/D − 1) ∂c/∂t at y = δ/2.   (5)

For s = 1 this becomes Whipple's form,
D_b ∂²c/∂y² − (2D/δ) ∂c/∂y = (D_b/D − 1) ∂c/∂t.

The two parts of the factor on the right have different origins. The part D_b/D came from the grain equation (1). The part −1 came from the left side of (4), which is the storage of gold in the slab.

5. When the slab stores little

Multiply (4) by sδ and define P = sδD_b:
sδ ∂c/∂t = P ∂²c/∂z² + 2D ∂c/∂y at y = δ/2.   (6)

The left side is the rate at which the slab accumulates gold, per unit area of boundary. Suppose that it is small compared with the leak:
sδ |∂c/∂t| ≪ 2D |∂c/∂y|.   (7)

Then (6) reduces to
P ∂²c/∂z² + 2D ∂c/∂y = 0 at y = δ/2.   (8)

Pause and predict: what does the right side of (5) become under the same assumption? Is it zero?

It is not zero. Assumption (7) removes the storage in the slab, which is the −1. It does not make the grain concentration steady. Using (1) to eliminate ∂²c/∂z² from (8) gives
P ∂²c/∂y² − 2D ∂c/∂y = (P/D) ∂c/∂t at y = δ/2.   (9)

The width δ still appears in the position of the edge. Shift the coordinate to x = y − δ/2. The grain is then the region x > 0, equation (1) keeps its form, and (8) holds at x = 0. If the initial and surface conditions for c(x, z, t) do not contain s, δ or D_b, the problem for c contains these three quantities only through P. Two boundaries with the same D and the same P then share the same solutions c(x, z, t), however P is divided among s, δ and D_b. Consequently, with D known, such a concentration field can determine P but not its three factors.

6. A solution that tests each step

Look for a grain solution that grows by a factor e in a time τ and decays both along and away from the boundary:
c = C exp(t/τ − κz − qx), with κ > 0 and q > 0.

Its initial profile and its surface profile at z = 0 are those given by this formula. The constant C sets the scale and cancels below, because the equations are linear. The depth along the boundary over which c falls by a factor e is L = 1/κ.

Pause and predict: how many equations fix κ and q, and where does each come from?

There are two. The grain equation (1) gives
1/τ = D (q² + κ²),   (10)
and the boundary condition (6) gives
sδ/τ = Pκ² − 2Dq.   (11)

Take κ² from (10) and insert it into (11):
Pq² + 2Dq = (P/D − sδ)/τ.   (12)

This is (5) applied to the trial solution and multiplied by sδ. Its right side is positive because D_b > D, so it has one positive root:
q = [√(D² + P(P/D − sδ)/τ) − D]/P.   (13)

Equation (11) then gives
κ² = (2Dq + sδ/τ)/P.   (14)

Had the whole right side of (5) been dropped, (12) would read Pq² + 2Dq = 0, which no positive q satisfies. This confirms that only the −1 may be removed.

Without storage in the slab, the terms with sδ disappear from (13) and (14):
q₀ = [√(D² + P²/(Dτ)) − D]/P and κ₀² = 2Dq₀/P.   (15)

If also P ≫ D√(Dτ), the two terms D in q₀ can be dropped, so that q₀ ≈ 1/√(Dτ) and
L₀ = 1/κ₀ ≈ √(P√(Dτ)/(2D)).   (16)

Next, examine premise (f). Instead of averaging, solve (2) inside the slab with
c_b = B cos(py) exp(t/τ − κz).

This is even in y and satisfies (2) if p² = κ² − 1/(D_bτ). The two conditions at the face are
B cos(pδ/2) = sC and D_b B p sin(pδ/2) = DqC.

Pause and predict: what happens to the amplitudes when the second condition is divided by the first?

They cancel, which leaves
s D_b p tan(pδ/2) = Dq.   (17)

For pδ/2 ≪ 1 the tangent may be replaced by its argument. Then sδD_b p² = 2Dq, and inserting p² gives Pκ² − sδ/τ = 2Dq, which is (11). For this family of solutions, the thin-slab condition is therefore the limit pδ/2 → 0 of the resolved slab.

7. Numerical illustration: gold in a copper boundary with weak segregation

The model boundary has these assumed parameters: D = 5 × 10⁻²⁰ m²/s, D_b = 10⁻¹² m²/s, δ = 0.5 nm and s = 2. The growth time of the gold supply is set to τ = 10⁵ s. The results belong to this model.

First form the boundary product:
P = sδD_b = 1.00 × 10⁻²¹ m³/s.

Equation (13) gives a decay length into the grain of 1/q = 70.7 nm. Equation (14) gives the depth along the boundary, L = 26.50 µm.

Pause and predict: will dropping the storage in the slab make the depth larger or smaller?

Equation (15) gives L₀ = 26.59 µm, which is larger by 0.35 percent. In the full model, part of the gold carried along the boundary is retained in the slab. The ratio of the two sides of (7), storage to leak, is sδ/(2Dqτ) = 0.0071, so assumption (7) is met. The short formula (16) gives 26.59 µm.

To test the thinness of the slab, solve (17) together with (10) for κ. The resolved slab gives a depth of 26.50 µm, and pδ/2 is 9.4 × 10⁻⁶. The averaged and the resolved slab agree in L to within one part in a million.

Finally, halve δ and double D_b, leaving s, D and P unchanged. The full equations (13) and (14) now give 26.54 µm, which lies between L and L₀. The storage-free depth L₀ does not change at all, since (15) contains D, P and τ but neither δ nor D_b separately.